# Curvature of a released bilayer with equal layers and misfit strain

Take two very thin skins held a distance $d$ apart by a spacer that keeps the gap fixed but resists neither stretching nor bending. The lower skin has natural length $L$ and the upper one $L(1+\varepsilon)$, with $0<\varepsilon\ll1$. Both can keep their natural lengths if they lie on concentric arcs that subtend the same angle. With the lower skin at radius $R$,

$$\frac{L}{R}=\frac{L(1+\varepsilon)}{R+d}\quad\Longrightarrow\quad R+d=R+R\varepsilon\quad\Longrightarrow\quad R=\frac d\varepsilon .$$

The longer skin lies outside, and the radius exceeds the spacing by the large factor $1/\varepsilon$.

Now let the skins be solid layers, each of thickness $t$, bonded face to face. Their mid-planes are a distance $t$ apart, so the skin argument suggests $R=t/\varepsilon$. A solid layer, however, resists being bent. If the layers are equally stiff, the radius grows by the factor $4/3$, and with the total thickness $h=2t$ it becomes

$$R=\frac43\,\frac t\varepsilon=\frac{2h}{3\varepsilon}.$$

This is two-thirds of the total thickness divided by the misfit strain. The result holds when every bending moment in the film can relax. A large sheet that rolls into a tube does not meet this condition, and its radius is smaller by a factor found below.

Let $z$ run from $-h/2$ at the lower face to $h/2$ at the upper face, with the bonded interface at $z=0$. Strain is measured from the natural length of the lower layer. The strain at which the material would be free of stress is then

$$s(z)=0\quad(z<0),\qquad s(z)=\varepsilon\quad(z>0).$$

The bond is coherent, which means that there is neither slip nor dislocation at the interface. The material is linearly elastic, and surface stress is left out for the present. Positive curvature $\kappa=1/R$ puts the upper face on the outside.

Consider first a beam, with the stress across its width set to zero. Far from the ends, each piece of a uniform beam is in the same condition as its neighbours, so every cross-section is a mirror plane of the deformed beam and must remain flat. Two neighbouring cross-sections can differ by a shift and a small relative angle, and the strain along the beam is therefore linear in height:

$$e(z)=e_0+\kappa z .$$

Stress arises from the difference between actual and natural strain,

$$\sigma(z)=E\,[e(z)-s(z)],$$

where $E$ is Young's modulus, the same in both layers. Stress through the thickness has been neglected. Layers under stress $\sigma$ on an arc of radius $R$ push or pull on each other across the thickness with a stress of at most order $\sigma h/R$, which is smaller than $\sigma$ by a factor of order $\varepsilon$.

After release nothing pulls on the beam, so the total force on a cross-section vanishes. The term $\kappa z$ integrates to zero because the interval is symmetric:

$$0=\int_{-h/2}^{h/2}(e_0+\kappa z-s)\,dz=e_0h-\varepsilon\frac h2
\quad\Longrightarrow\quad e_0=\frac\varepsilon2 .$$

The total moment vanishes as well. Here it is the term $e_0z$ that integrates to zero, and

$$0=\int_{-h/2}^{h/2}(e_0+\kappa z-s)\,z\,dz
=\kappa\frac{h^3}{12}-\varepsilon\int_0^{h/2}z\,dz
=\kappa\frac{h^3}{12}-\frac{\varepsilon h^2}{8}.$$

Hence

$$\kappa=\frac{12}{h^3}\,\frac{\varepsilon h^2}{8}=\frac{3\varepsilon}{2h},
\qquad R=\frac{2h}{3\varepsilon}.$$

The modulus has cancelled, since it multiplies both the driving moment and the resistance. The state before release does not matter either. A strain common to both layers, such as one imposed by a former substrate, adds a constant to $s$; this changes $e_0$ but contributes nothing to $\int s\,z\,dz$.

The factor $4/3$ can be traced by treating the layers separately, which also shows what happens when their moduli differ. Let these be $M_1$ below and $M_2$ above. Per unit width, the lower layer carries a tensile force $P$ and the upper one a force $-P$, acting at the mid-planes $z=-t/2$ and $z=t/2$. Together they contribute the moment $-Pt/2-Pt/2=-Pt$. Bending each layer about its own mid-plane contributes $M_i\kappa t^3/12$. The sum is zero:

$$Pt=\frac{\kappa t^3}{12}(M_1+M_2).$$

At the interface the two layers have the same strain. The interface is the upper face of the lower layer and the lower face of the upper layer, so

$$\frac{P}{M_1t}+\frac{\kappa t}{2}=\varepsilon-\frac{P}{M_2t}-\frac{\kappa t}{2}
\quad\Longrightarrow\quad
\varepsilon=\frac Pt\left(\frac1{M_1}+\frac1{M_2}\right)+\kappa t .$$

The moment balance gives $P/t=\kappa t(M_1+M_2)/12$. With $n=M_1/M_2$, the product $(M_1+M_2)(1/M_1+1/M_2)$ equals $2+n+1/n$, and therefore

$$\varepsilon=\kappa t\left[1+\frac{2+n+1/n}{12}\right],\qquad
\kappa=\frac{24\,\varepsilon}{h\,(14+n+1/n)} .$$

The 1 in the bracket is the result for thin skins. The fraction comes from the forces needed to bend the layers, and at $n=1$ it equals $1/3$. Because $n+1/n$ has its minimum at $n=1$, a small difference in modulus changes the curvature only in second order when the layers are equally thick.

Unequal thicknesses $h_1$ below and $h_2$ above, with equal moduli, need one new integral. The upper layer now starts at $z=h/2-h_2$, and the moment condition becomes

$$\kappa\frac{h^3}{12}=\varepsilon\int_{h/2-h_2}^{h/2}z\,dz
=\frac\varepsilon2\left[\frac{h^2}{4}-\left(\frac h2-h_2\right)^2\right]
=\frac\varepsilon2\,h_2(h-h_2),$$

so that $\kappa=6\varepsilon h_1h_2/h^3$. At fixed $h$ this is largest for $h_1=h_2$, where it returns $3\varepsilon/(2h)$. In the opposite limit, $h_2\ll h$, it becomes $6\varepsilon h_2/h^2$. The thin upper layer then acts through its force per unit width, of size $f=M\varepsilon h_2$, and the size of the curvature is $6f/(Mh^2)$. This form will serve to estimate the effect of surface stress.

Consider next a film much wider than it is thick, with the same misfit in both in-plane directions. Let $x$ and $y$ be equivalent symmetry directions of the film, so that both have the same stiffness and stretching along them causes no shear. With zero stress through the thickness,

$$\sigma_x=Q_{11}(e_x-s)+Q_{12}(e_y-s),\qquad
\sigma_y=Q_{12}(e_x-s)+Q_{11}(e_y-s).$$

If the film is small enough to form a shallow cap, forces and moments vanish in both directions. The stiffnesses are uniform and the two equations are independent, so the integrals of $e_x-s$ and $e_y-s$, with and without the factor $z$, must vanish separately. These are the beam conditions again, and $\kappa_x=\kappa_y=3\varepsilon/(2h)$. The relevant modulus is now the biaxial one, $M=Q_{11}+Q_{12}$, and it cancels as before.

The restriction to small films is geometric. On a sphere of radius $R$, a rim at distance $a$ from the centre, measured along the surface, has circumference $2\pi R\sin(a/R)\approx2\pi a\,[1-a^2/(6R^2)]$. A flat sheet must therefore be compressed along its rim, or stretched elsewhere, by a strain of order $a^2/(6R^2)$. The height of the cap is about $a^2/(2R)$. When this height equals $h$, $a^2=2Rh$ and this estimate gives $h/(3R)=\varepsilon/2$, comparable with the strains that drive the bending. The cap solution therefore requires a width well below $2a=\sqrt{8Rh}$.

A much larger sheet can avoid this stretching by curving in one direction only. For a long tube with its axis along $y$, $\kappa_y=0$. Force balance still gives a mid-plane strain of $\varepsilon/2$ in both directions, so $e_x=\varepsilon/2+\kappa_xz$ and $e_y=\varepsilon/2$. The moment that bends the sheet around the axis must vanish, while the other moment is held by the tubular shape, away from the tube's ends. Hence

$$0=\int\sigma_xz\,dz=Q_{11}\left(\kappa_x\frac{h^3}{12}-\frac{\varepsilon h^2}{8}\right)-Q_{12}\frac{\varepsilon h^2}{8}.$$

Dividing by $Q_{11}$ and writing $\nu=Q_{12}/Q_{11}$ gives

$$\kappa_x=(1+\nu)\frac{3\varepsilon}{2h},\qquad R_{\rm tube}=\frac{2h}{3(1+\nu)\varepsilon}.$$

Here $\nu$ is the in-plane Poisson ratio: if $\sigma_y=0$ under a pull along $x$, the second stress equation gives an elastic strain along $y$ equal to $-\nu$ times that along $x$. The tube is tighter than the cap because the misfit along the axis, which cannot relax by bending, adds to the moment around the axis.

A finite-element solution tests these three cases without assuming that strain is linear in height. It used an isotropic solid with $\nu=0.28$ and small displacements, on a half-length of $6h$ divided into 24 by 4 quadratic elements. For the tube, the strain along the axis was set to the derived value $\varepsilon/2$, so that $\kappa_y=0$ was imposed and not found. The curvature was read between the centre and a distance $2h$ from it. The values of $\kappa h/\varepsilon$ were 1.50000 for the strip, 1.50000 for the cap and 1.92000 for the tube. The derived values are $3/2$, $3/2$ and $1.28\times3/2=1.92$.

Bending does not remove all the stress. In the lower layer of a strip or cap $s=0$, so the elastic strain is

$$e(z)=\frac\varepsilon2+\frac{3\varepsilon}{2h}z .$$

It is $\varepsilon/2$ at the interface and $\varepsilon/2-3\varepsilon/4=-\varepsilon/4$ at the free face. Since it is linear, its mean is half the sum of these values, $\varepsilon/8$. It changes sign at $z=-h/3$. The upper layer has the opposite strains at mirrored heights.

The energy shows how much bending accomplishes. For a beam, per unit length and width and with $e_0=\varepsilon/2$,

$$U(\kappa)=\frac E2\int(e_0+\kappa z-s)^2dz
=\frac{Eh\varepsilon^2}{8}-\frac{E\varepsilon h^2}{8}\kappa+\frac{Eh^3}{24}\kappa^2 .$$

The first term belongs to a bilayer that is free to stretch but held flat, with elastic strains $\pm\varepsilon/2$. The second comes from $-E\kappa\int s\,z\,dz$, and the third from $\int z^2dz=h^3/12$. Setting $dU/d\kappa=0$ returns $\kappa=3\varepsilon/(2h)$. There

$$U=Eh\varepsilon^2\left(\frac18-\frac3{16}+\frac3{32}\right)=\frac{Eh\varepsilon^2}{32},$$

one quarter of the flat energy. This beam energy assumes zero stress across the width. If a strip of finite width has misfit in that direction too, its cross-section stores further energy, which is not counted here. In a cap both directions contribute equally, and the fraction is again one quarter.

For the tube, write $y_0=\varepsilon/2-s$ for the elastic strain along the axis, so that the strain around it is $y_0+\kappa z$. The energy density $\frac12Q_{11}[(y_0+\kappa z)^2+y_0^2]+Q_{12}(y_0+\kappa z)y_0$ expands to $My_0^2+M\kappa zy_0+\frac12Q_{11}\kappa^2z^2$. With $\int y_0^2dz=h\varepsilon^2/4$ and $\int zy_0\,dz=-\varepsilon h^2/8$,

$$U=\frac{Mh\varepsilon^2}{4}-\frac{M\varepsilon h^2}{8}\kappa+\frac{Q_{11}h^3}{24}\kappa^2 .$$

At its minimum a quadratic of this kind has fallen by half the size of its linear term. With the tube curvature, the fall is $3(1+\nu)M\varepsilon^2h/32$, which is the fraction $3(1+\nu)/8$ of the flat energy. Within this model, rolling along the direction with the larger $\nu$ releases more energy.

In a cubic film with a (001) surface, $\nu$ depends on direction. For elastic strains $u_x,u_y$ along $\langle100\rangle$, zero stress through the thickness requires $u_z=-(C_{12}/C_{11})(u_x+u_y)$. Substitution into $\sigma_x=C_{11}u_x+C_{12}(u_y+u_z)$ gives

$$Q_{11}=C_{11}-\frac{C_{12}^2}{C_{11}},\quad Q_{12}=C_{12}-\frac{C_{12}^2}{C_{11}},\quad
\nu_{100}=\frac{C_{12}(C_{11}-C_{12})}{C_{11}^2-C_{12}^2}=\frac{C_{12}}{C_{11}+C_{12}} .$$

For axes along $\langle110\rangle$, equal strains in both directions still meet the modulus $M$, so $Q'_{11}+Q'_{12}=M$. Opposite strains $u$ and $-u$ along these axes are a pure shear in the cube axes, with stresses $\pm2C_{44}u$, so $Q'_{11}-Q'_{12}=2C_{44}$. Half the sum and half the difference of these relations give

$$\nu_{110}=\frac{Q'_{12}}{Q'_{11}}=\frac{M-2C_{44}}{M+2C_{44}} .$$

As an example, take a released silicon/silicon-germanium membrane with silicon below. Each layer is 10 nm thick, so $h=20$ nm, and the misfit is 1%, which corresponds to roughly one quarter germanium. Both layers are given rough silicon stiffnesses, $C_{11}=166$, $C_{12}=64$ and $C_{44}=80$ GPa. If all moments relax,

$$R=\frac{2\times20\ \text{nm}}{3\times0.01}=1333\ \text{nm}=1.33\ \mu\text{m}.$$

The silicon strain is $+0.50\%$ at the interface and $-0.25\%$ at the free face, with a mean of $0.125\%$. In this relaxed state the silicon is in tension or compression according to depth. In a tube this is true only of the strain around the axis; the strain along the axis is $\varepsilon/2=0.50\%$ throughout the silicon. Held flat but free to stretch, the same membrane would have a uniform $0.50\%$ in the silicon. The biaxial modulus is 180.7 GPa, so the interface stress in a cap is $180.7\times0.005=0.90$ GPa.

The cap height would equal the film thickness at a width of $\sqrt{8\times1333\times20}=462$ nm. A membrane many micrometres wide is therefore far outside the cap regime, and the tube formula is the appropriate limit. The limit is approached slowly. Near the free ends of the tube the axial moment relaxes over a length of order $\sqrt{Rh}=163$ nm, and this lowers the curvature by a relative amount of order $\sqrt{Rh}$ divided by the tube length. That is still a few per cent for a tube a few micrometres long. The Poisson ratios are $64/230=0.278$ along $\langle100\rangle$ and $(180.7-160)/(180.7+160)=0.061$ along $\langle110\rangle$. The tube radii are

$$\frac{1.333}{1.278}=1.04\ \mu\text{m}\ \ \langle100\rangle,\qquad
\frac{1.333}{1.061}=1.26\ \mu\text{m}\ \ \langle110\rangle .$$

The first is 22% below the relaxed radius and the second 6% below it. Rolling along $\langle100\rangle$ releases 47.9% of the flat energy and rolling along $\langle110\rangle$ 39.8%, so the model favours $\langle100\rangle$. The shape of the sheet and the edge from which release starts are not in the model and may decide otherwise.

Real films depart from the assumptions in several ways. The largest departure estimated here, apart from tube formation, is surface stress. A difference of 1 N/m between the two faces, a rough size, gives a curvature $6f/(Mh^2)$, and relative to $3\varepsilon/(2h)$ this is

$$\frac{4f}{Mh\varepsilon}=\frac{4\times1}{(180.7\times10^9)(20\times10^{-9})(0.01)}=0.11 .$$

The curvature changes by about 11%, upward or downward according to which face is the more tense. At fixed misfit and fixed surface-stress difference the relative effect grows as $1/h$, so it matters most for the thinnest films. An oxide layer also makes the film stiffer against bending. This estimate does not include that effect, which can be of similar size in a film this thin.

The other estimates are smaller. A modulus ratio of 0.94 between the layers lowers the curvature by 0.02% if all stiffnesses scale together, as the stationary point at $n=1$ leads one to expect. In a tube a difference in $\nu$ between the layers enters in first order; with elastic constants interpolated between silicon and germanium the curvature falls by about 0.1% for $\langle100\rangle$ and about 0.4 to 0.5% for $\langle110\rangle$. Layers of 11 and 9 nm instead of 10 and 10 nm lower it by 1.0%, since $4\times11\times9/20^2=0.99$. An expansion difference of roughly $10^{-6}$ per kelvin alters the misfit by $10^{-4}$ over 100 K, or 1.0% of its value.

Dislocations at the interface remove part of the misfit. At 1% misfit the equilibrium critical thickness for growth on a thick substrate is about 10 nm, so the layer of the example lies at that limit and its coherence depends on the growth conditions. In these crystals the usual Burgers vector has length $a/\sqrt2$. For a line at $60^\circ$ to it, the component that lies in the interface and perpendicular to the line is half of this, $a/(2\sqrt2)=0.192$ nm for $a=0.543$ nm. One such line every 1000 nm relieves a strain of $0.192/1000$, or 1.9% of the misfit in the direction across the lines.

Rolling through a large angle does not by itself spoil the small-strain result. Let $\lambda+qz$ be the arc length at height $z$ per unit natural length of the lower layer, at fixed thickness, so that the interface has radius $R=\lambda/q$. The upper layer has natural length $1+\varepsilon$, and its elastic strain is $(\lambda+qz-1-\varepsilon)/(1+\varepsilon)$. Its energy, being proportional to its natural length times this strain squared, carries a factor $1/(1+\varepsilon)$. The problem is thus the earlier one with $n=1+\varepsilon$. The stationary point at $n=1$ leaves $q=3\varepsilon/(2h)$ with a relative error of order $\varepsilon^2$. The interface strain, $\kappa t(1+1/n)/12+\kappa t/2$, shifts from $\varepsilon/2$ only by terms of order $\varepsilon^2$, so $\lambda=1+\varepsilon/2$ to first order and

$$R=\frac{2h}{3\varepsilon}\left[1+\frac\varepsilon2+O(\varepsilon^2)\right].$$

For 1% misfit this is an increase of 0.50%, well below the uncertainty from surface stress. The numerical output lists the main inputs and results.

## Computed results

```
Input: thickness of each layer = 10.0 nm
Input: total thickness h = 20.0 nm
Input: misfit strain = 1.00 %
Input: rough C11, C12, C44 = 166, 64, 80 GPa
Finite elements: Poisson ratio = 0.28
Finite elements, strip: kappa*h/eps = 1.50000
Finite elements, cap: kappa*h/eps = 1.50000
Finite elements, tube: kappa*h/eps = 1.92000
Finite elements, strip: lower-face strain/eps = -0.25000
Finite elements, strip: interface strain/eps = 0.50000
Energy left after bending / flat energy = 0.2500
Curvature, all moments relaxed = 7.500e-04 1/nm
Radius, all moments relaxed = 1333.3 nm
Same radius = 1.333 um
Si strain at interface = 0.500 %
Si strain at free face = -0.250 %
Mean Si strain = 0.125 %
Biaxial modulus = 180.7 GPa
Cap: Si stress at interface = 0.903 GPa
Poisson ratio, rolling along <100> = 0.278
Poisson ratio, rolling along <110> = 0.061
Tube radius, rolling along <100> = 1043.1 nm
Tube radius, rolling along <110> = 1257.1 nm
Flat energy released by <100> tube = 47.9 %
Flat energy released by <110> tube = 39.8 %
Plate width where cap sagitta equals h = 462 nm
Input: rough SiGe/Si modulus ratio = 0.94
Curvature change, modulus contrast = -0.024 %
Curvature change, 11 nm Si + 9 nm SiGe = -1.00 %
Input: rough surface-stress difference = 1.0 N/m
Curvature change, surface stress (size) = 11.1 %
Input: rough expansion difference = 1.0e-06 1/K
Input: temperature change = 100 K
Curvature change, thermal misfit (size) = 1.0 %
Input: rough lattice constant = 0.543 nm
Input: misfit-dislocation spacing = 1000 nm
In-plane edge part of Burgers vector = 0.192 nm
Misfit lost to these dislocations = 1.9 %
Radius change, finite rotation = 0.50 %
```
